Oxygen pressure at which AlN and alumina coexist in nitrogen

**Question**

I am working on the oxidation of aluminium nitride layers and am stuck on an exercise. At 1000 K the Gibbs energies of formation are −210 kJ/mol for AlN and −1361 kJ/mol for Al₂O₃. I have to show that AlN under 1 bar of nitrogen coexists with alumina at an oxygen pressure near 2×10⁻³³ bar.

I wrote 2 Al + 3/2 O₂ → Al₂O₃, set its free energy change to zero and found about 4×10⁻⁴⁸ bar, which is fifteen orders of magnitude too low. The nitrogen pressure never entered, so something is missing, but I do not see how to bring it in. Aluminium is also liquid at 1000 K. Do I need its free energy of melting?

Finally, what can 10⁻³³ bar mean? No vacuum system comes near it. Does it say anything useful about a real furnace?

**Answer**

Your reaction describes alumina in equilibrium with liquid aluminium, but the exercise has no liquid aluminium in it. The solid that competes with alumina is AlN, so the reaction must turn one into the other.

**The reaction**

Alumina holds two aluminium atoms, so two formula units of AlN are consumed for each Al₂O₃. They release two nitrogen atoms, which leave as one N₂ molecule, and three oxygen atoms are taken up:

2 AlN + 3/2 O₂ → Al₂O₃ + N₂

The energy ΔG of this reaction, used below, is per mole of the reaction as written, that is, per two moles of AlN. Formation energies are per mole of the compound formed.

I assume that both solids are pure, that the gases are ideal, and that no third solid, such as an oxynitride, is stable at 1000 K. The standard pressure is 1 bar, and p(N₂) and p(O₂) stand for partial pressures divided by 1 bar, so that their logarithms make sense.

**The equilibrium condition**

Let the reaction advance by a small amount dξ, in moles. The amounts change by −2 dξ for AlN, −3/2 dξ for O₂, +dξ for Al₂O₃ and +dξ for N₂. At fixed temperature and pressure the Gibbs energy of the system therefore changes at the rate

dG/dξ = μ(Al₂O₃) + μ(N₂) − 2 μ(AlN) − 3/2 μ(O₂)

where μ is a chemical potential. For the two gases

μ(N₂) = μ°(N₂) + RT ln p(N₂)

μ(O₂) = μ°(O₂) + RT ln p(O₂)

A formation energy is the Gibbs energy of a compound minus that of its elements in their standard states. For the solids this gives

μ(AlN) = μ°(Al) + 1/2 μ°(N₂) + G(AlN)

μ(Al₂O₃) = 2 μ°(Al) + 3/2 μ°(O₂) + G(Al₂O₃)

Now insert all four into dG/dξ and collect the reference terms:

- aluminium: 2 μ°(Al) − 2 μ°(Al) = 0
- oxygen: 3/2 μ°(O₂) − 3/2 μ°(O₂) = 0
- nitrogen: μ°(N₂) − 2 · 1/2 μ°(N₂) = 0

What remains is

dG/dξ = ΔG + RT ln p(N₂) − 3/2 RT ln p(O₂)

with

ΔG = G(Al₂O₃) − 2 G(AlN)

The first cancellation answers your question about melting. The standard state of aluminium, liquid or solid, drops out, provided that both formation energies use the same one. You need no melting energy.

At equilibrium dG/dξ = 0. This is a minimum of G: as the reaction advances in a closed system, nitrogen is produced and oxygen is used up, so the expression for dG/dξ rises with ξ. Moving the oxygen term to the other side gives

3/2 RT ln p(O₂) = ΔG + RT ln p(N₂)

Multiply by 2/(3RT):

ln p(O₂) = 2ΔG/(3RT) + 2/3 ln p(N₂)

and take the exponential:

p(O₂) = p(N₂)^(2/3) · exp[2ΔG/(3RT)]

I will call this value p_eq.

**The numbers**

The reaction energy is

ΔG = −1361 − 2(−210) = −1361 + 420 = −941 kJ/mol

At 1000 K, RT = 8.31446 kJ/mol, so

ΔG/(RT) = −941/8.31446 = −113.176

With 1 bar of nitrogen, ln p(N₂) = 0, and

ln p_eq = 2/3 × (−113.176) = −75.451

Dividing by ln 10 = 2.3026 gives log₁₀ p_eq = −32.768. Hence

p_eq = 1.7×10⁻³³ bar = 1.3×10⁻³⁰ Torr

which is 2×10⁻³³ bar to one figure.

One figure is about what the inputs support. If each formation energy has been rounded to a whole kJ/mol, each may be off by 0.5 kJ/mol. The nitride enters twice, so ΔG may be off by 0.5 + 2 × 0.5 = 1.5 kJ/mol. The pressure then lies between 1.5×10⁻³³ and 1.9×10⁻³³ bar, and both ends round to 2×10⁻³³. This covers rounding alone; errors in the underlying thermodynamic data come on top.

**Which solid is stable on which side**

Suppose that the surroundings hold nitrogen at its chosen pressure and oxygen at some other pressure p. The driving energy for oxidation is A = −dG/dξ:

A = −ΔG − RT ln p(N₂) + 3/2 RT ln p

The equilibrium condition says that ΔG + RT ln p(N₂) = 3/2 RT ln p_eq. Substituting this,

A = 3/2 RT ln(p/p_eq)

For p above p_eq, A is positive and AlN tends to oxidize. For p below p_eq, A is negative and alumina tends to turn into nitride. Both can remain at p = p_eq.

The phase rule gives the same picture. There are three components, Al, N and O, and three phases, two solids and a gas. The number of free intensive variables is 3 − 3 + 2 = 2. Choosing the temperature and the nitrogen pressure uses up both, so the oxygen pressure is no longer free.

In a closed vessel you do not have to set this pressure by hand. As long as both solids are present and can react, the reaction itself drives the oxygen pressure towards the p_eq that belongs to the nitrogen pressure then in the vessel. At values this small the pressure is meant as a long-time average. If one solid runs out first, the condition no longer applies.

**Changing the nitrogen pressure**

Nitrogen is a product of the oxidation, so more of it protects the nitride, and the boundary moves to a higher oxygen pressure. The power is 2/3 because one N₂ is released for every 3/2 O₂ consumed. At 0.25 bar of nitrogen and the same temperature,

p_eq = 0.25^(2/3) × 1.707×10⁻³³ = 0.397 × 1.707×10⁻³³ = 6.8×10⁻³⁴ bar

A fourfold cut in nitrogen lowers the boundary by a factor of about 2.5.

**Where your 4×10⁻⁴⁸ bar belongs**

Your number is the answer to a different question, and it marks the end of the line just derived. To see this, ask how close the system is to forming liquid aluminium. Write μ(Al) = μ°(Al) + RT ln a, where a is the aluminium activity; a = 1 means equilibrium with the pure liquid. Equilibrium of AlN with its elements requires

μ(AlN) = μ(Al) + 1/2 μ(N₂)

Inserting the expressions above and cancelling μ°(Al) and 1/2 μ°(N₂) from both sides leaves

G(AlN) = RT ln a + 1/2 RT ln p(N₂)

so that

a = exp[G(AlN)/(RT)] · p(N₂)^(−1/2)

At 1 bar of nitrogen the exponent is −210/8.31446 = −25.26, and a = 1.1×10⁻¹¹. That is far below one, so no liquid aluminium forms at the boundary.

Lowering the nitrogen pressure raises a. It reaches one when

p(N₂) = exp[2G(AlN)/(RT)] = 1.2×10⁻²² bar

Put this pressure into the formula for p_eq. Its power 2/3 contributes 4G(AlN)/(3RT) to the exponent, while 2ΔG/(3RT) contains −4G(AlN)/(3RT). The nitride terms cancel, and

p(O₂) = exp[2G(Al₂O₃)/(3RT)] = 4.0×10⁻⁴⁸ bar

This is your result. At this pair of pressures liquid aluminium, AlN and Al₂O₃ are all in equilibrium within the model, which leaves out aluminium vapour and gaseous suboxides. These do not move the two pressures, but they would make up nearly all of the gas there: aluminium vapour over the liquid at 1000 K is roughly 5×10⁻¹¹ bar, about eleven orders of magnitude above the nitrogen pressure. At 1 bar of nitrogen you are about 22 orders of magnitude in nitrogen pressure away from that point. Two thirds of 22 is close to 15, which accounts for the gap between your value and the required one.

**What 10⁻³³ bar means**

Try to read it as a gas density. The volume per molecule in an ideal gas is

kT/p = 8.1×10⁷ m³

which is a cube 433 m on a side holding one O₂ molecule on average. A furnace tube at this pressure would almost never contain an O₂ molecule, so the number is of no use as a measure of oxygen supply. It is a way of stating the oxygen chemical potential, RT ln p(O₂) relative to O₂ at 1 bar. Even in plain nitrogen O₂ is not the main oxygen-bearing gas at this potential: NO, with a formation energy near 78 kJ/mol, has an equilibrium pressure of roughly 4×10⁻²¹ bar, about 10¹² times that of O₂ though still negligible. Other molecules can carry oxygen at that same chemical potential in amounts that can be handled.

Hydrogen with a trace of water does this, through

H₂ + 1/2 O₂ → H₂O

Let G(H₂O) be the formation energy of water vapour. The same procedure as before gives

G(H₂O) + RT ln[p(H₂O)/p(H₂)] − 1/2 RT ln p(O₂) = 0

and therefore

p(H₂O)/p(H₂) = exp[−G(H₂O)/(RT)] · p(O₂)^(1/2)

I use the rough value G(H₂O) = −193 kJ/mol at 1000 K. You can avoid the tiny oxygen pressure altogether by subtracting three times the water reaction from the nitride reaction. The 3/2 O₂ cancels:

2 AlN + 3 H₂O → Al₂O₃ + N₂ + 3 H₂

Its standard reaction energy is

−941 − 3(−193) = −941 + 579 = −362 kJ/mol

Call the ratio p(H₂O)/p(H₂) = r. Equilibrium requires

−362 kJ/mol + RT ln p(N₂) − 3 RT ln r = 0

With p(N₂) = 1,

ln r = −362/(3 × 8.31446) = −14.51

r = 5.0×10⁻⁷

So at 1000 K, with 1 bar of nitrogen, the boundary lies at about 0.5 ppm of water relative to hydrogen. If the hydrogen is also at 1 bar, making 2 bar in total, the water pressure is 3.7×10⁻⁴ Torr. That is a quantity a gas system can address. Drier hydrogen favours the nitride and wetter hydrogen favours the oxide, at equilibrium and at the stated temperature and nitrogen pressure. An error of 1 kJ/mol in G(H₂O) changes r by about 13%, since exp(1/8.314) = 1.13.

**A real furnace**

Consider nitrogen at 1 bar that contains 1 ppm of oxygen and no hydrogen. Its oxygen pressure of 10⁻⁶ bar exceeds p_eq by a factor of 5.9×10²⁶. The driving energy is

A = 3/2 × 8.31446 × ln(5.86×10²⁶) = 12.47 × 61.64 = 769 kJ/mol

per two moles of AlN. Purifying the gas by three more powers of ten lowers this by only about 11%: each factor of ten removes 12.47 × 2.303 = 28.7 kJ/mol. By thermodynamics alone, AlN should oxidize in such a gas.

This does not tell you how fast. An oxide film can separate the nitride from the gas, and growth then depends on transport through the film. A nitride part that survives while the gas around it stays at 1 ppm of oxygen would not contradict the calculation; it would show that the gas and the solid have not reached equilibrium. If the supply of oxygen is limited, the part may also survive because it has used up the oxygen after oxidizing only a little. Neither effect moves p_eq, but both mean that p_eq cannot serve as a threshold for visible oxidation.

**How far the other assumptions move the boundary**

The two formation energies describe pure bulk compounds at exactly 1000 K. The estimates below use rough inputs and change one thing at a time, with nitrogen at 1 bar.

*Temperature.* Take a reaction enthalpy ΔH of roughly −1040 kJ/mol. From ΔG = ΔH − TΔS, the reaction entropy is

ΔS = (−1040 + 941)/1000 kJ/(mol K) = −99 J/(mol K)

Treating both as constant over a small interval, ln p_eq = 2ΔH/(3RT) − 2ΔS/(3R), and hence

d ln p_eq/dT = −2ΔH/(3RT²)

This is positive because ΔH is negative. Heating by 10 K raises p_eq by a factor of 2.3. A modest thermometer error therefore matters more than the rounding of the formation energies. The result should not be carried over to a growth temperature hundreds of kelvin higher without new formation energies.

*A thin oxide film.* Suppose that a 5 nm alumina film adds 1 J/m² of surface and interface energy compared with bare nitride. One mole of oxide, with a volume near 26 cm³, covers an area equal to that volume divided by the thickness. The extra energy per mole is

1 J/m² × 26×10⁻⁶ m³/mol / (5×10⁻⁹ m) = 5.2 kJ/mol

This is added to ΔG, so the oxygen pressure at which the whole film pays for itself rises by exp[2 × 5.2/(3 × 8.314)] = 1.5. The comparison is between a complete film and no film. Once a film exists, thickening it at fixed area adds no further interface in this picture, and the bulk boundary of the oxide in the film applies again. The value −1361 kJ/mol belongs to corundum, α-Al₂O₃. Oxide grown near 1000 K is often a transition or amorphous alumina instead. γ-Al₂O₃ lies roughly 15 kJ/mol higher at this temperature, which raises the boundary by exp[2 × 15/(3 × 8.314)] ≈ 3.3, more than the surface term does.

*Oxygen dissolved in the nitride.* If dissolved oxygen lowers the AlN activity to 0.99, then μ(AlN) changes by RT ln 0.99. Two moles of AlN are consumed, so ΔG is replaced by ΔG − 2RT ln 0.99. The boundary is multiplied by 0.99^(−4/3) = 1.013, a shift of 1.3%. The oxygen content is not free at the boundary: with temperature and nitrogen pressure chosen, coexistence with alumina fixes it at the solubility limit, so the activity to use is that of the saturated nitride, and 0.99 is an assumed value for it. A nitride holding more oxygen than this is supersaturated and tends to precipitate alumina.

*Nonideal nitrogen.* With a second virial coefficient of roughly 25 cm³/mol, the correction to p_eq at 1 bar is 0.02%, which is negligible here.

*An oxynitride.* This could change the answer in kind. Aluminium oxynitride spinel is known as a high-temperature phase, stable from very roughly 1900 K, which is why I left it out at 1000 K. To see what a third solid would do, imagine a compound Al₃O₃N whose Gibbs energy differs by g from that of AlN + Al₂O₃. Two reactions then replace the single one:

3 AlN + 3/2 O₂ → Al₃O₃N + N₂, with energy ΔG + g

2 Al₃O₃N + 3/2 O₂ → 3 Al₂O₃ + N₂, with energy ΔG − 2g

The first energy follows from G(AlN) + G(Al₂O₃) + g − 3G(AlN), and the second from 3G(Al₂O₃) − 2[G(AlN) + G(Al₂O₃) + g]. Each reaction again takes up 3/2 O₂ and releases one N₂, so the formula for p_eq holds with the new energy in place of ΔG.

For g = −10 kJ/mol the nitride gives way to the oxynitride at 7.7×10⁻³⁴ bar, and the oxynitride gives way to alumina at 8.5×10⁻³³ bar. Between these pressures the oxynitride is the stable solid, and AlN and alumina no longer coexist at equilibrium. For positive g the two pressures would come in the reverse order, which leaves no interval for the oxynitride, and the single boundary at 1.7×10⁻³³ bar stands.
